# At what voltage does one finger of a two-finger SiGe transistor take over the current?

I am modelling a silicon-germanium radio-frequency bipolar transistor with two identical emitter fingers. Their bases are tied together. Each emitter reaches a common bus through its own ballast resistor $R_e$. A current source on the bus holds the total current at $2I$, and the voltage $V$ from collector to bus is fixed.

Operating data:

- current per finger at equal sharing: $I=$ 10 mA
- heat-sink temperature: $T_a=$ 300 K
- ballast per finger: $R_e=$ 2 Ω

Assumed model parameters:

- fall of base-emitter voltage with temperature at the fixed finger current $I$: $f=$ 1 mV/K
- self-heating resistance: $R_s=$ 3000 K/W
- mutual heating resistance: $R_m=$ 500 K/W

Base current is neglected. All the heat $VI_j$ of branch $j$, including that of its ballast, is counted at finger $j$. The thermal resistances are constant.

1. At what $V$ is equal sharing lost?
2. What ballast puts this threshold at 3 V?
3. With the original ballast and $V=$ 2.2 V, how do the fingers finally share the current, and how hot do they get?

---

## Answer

Equal sharing is lost when

$$fV(R_s-R_m)=R_e+\frac{kT}{qI},$$

where $T$ is the finger temperature at equal sharing, not the heat-sink temperature. For your data this happens at **2.09 V**. The derivation below also gives the split beyond the threshold.

### Setting up the imbalance

For the base-emitter voltage of a finger with current $i$ and temperature $\Theta$, take

$$V_{BE}(i,\Theta)=V_0-f\Theta+\frac{k\Theta}{q}\ln\frac{i}{I},$$

with constant $V_0$. At $i=I$ its temperature slope is $-f$, and its current slope is $k\Theta/(qI)$, as required.

The current source fixes the sum of the currents, so write

$$I_1=I(1+x),\qquad I_2=I(1-x),\qquad T_1=T+u,\qquad T_2=T-u.$$

The total power $2VI$ does not depend on $x$. Once the mean temperature has settled, it is therefore

$$T=T_a+(R_s+R_m)VI .$$

In a steady state the temperature imbalance is $u=Dx$, with $D=(R_s-R_m)VI$.

Both fingers have the same base-to-bus voltage, so $V_{BE}+R_eI_j$ is equal for the two. Subtracting one from the other gives

$$\frac{k}{q}\left[2T\,\mathrm{artanh}\,x+u\ln(1-x^2)\right]+2R_eIx=2fu. \tag{1}$$

### Which way does an imbalance move?

Let the currents follow the temperatures at once, and let $u$ relax with a single time constant $\tau$:

$$\tau\dot u=-u+Dx .$$

Define the voltage mismatch that would remain if $u$ were equal to $Dx$:

$$S(x)=\frac{k}{q}\left[2T\,\mathrm{artanh}\,x+Dx\ln(1-x^2)\right]+2(R_eI-fD)x .$$

Subtracting (1) from this definition gives $S=(u-Dx)M$ with $M=2f-(k/q)\ln(1-x^2)>0$. Hence

$$\tau\dot u=-\frac{S(x)}{M(x)} .$$

At fixed $u$, the $x$-derivative of the left side of (1) is $2(k/q)(T-ux)/(1-x^2)+2R_eI$. It is positive because both finger temperatures are positive, so $x$ rises and falls with $u$. For $x>0$, an imbalance therefore grows where $S<0$ and decays where $S>0$.

For small $x$,

$$S(x)\approx 2\left(\frac{kT}{q}+R_eI-fD\right)x .$$

The bracket changes sign at $fD=R_eI+kT/q$. Dividing by $I$ gives the threshold condition at the top.

### 1. The threshold voltage

The temperature $T$ itself contains $V$. Inserting it and collecting the terms in $V$ gives

$$V^*=\frac{R_e+kT_a/(qI)}{G},\qquad G=f(R_s-R_m)-\frac{k}{q}(R_s+R_m),$$

provided $G>0$. With your data:

- $kT_a/(qI)=$ 2.59 Ω
- $f(R_s-R_m)=$ 2.50 A⁻¹, since (V/K)(K/W) = V/W = A⁻¹
- $(k/q)(R_s+R_m)=$ 0.302 A⁻¹
- $G=$ 2.20 A⁻¹

Therefore

$V^*=$ (2 Ω + 2.59 Ω) / (2.20 A⁻¹) = **2.09 V**.

Each finger is then at $T=$ 373 K. Putting $T_a$ in place of $T$ in the threshold condition would give 1.83 V, which is too low because it omits the rise of $kT/(qI)$ with self-heating.

### 2. The ballast for a higher threshold

Solving the same formula for the resistor gives

$$R_e^*=GV-\frac{kT_a}{qI}.$$

At $V=$ 3 V this is

$R_e^*=$ (2.20 A⁻¹)(3 V) − 2.59 Ω = **4.01 Ω per finger**.

A larger ballast makes small imbalances decay at this voltage. At the threshold the fingers are at 405 K.

### 3. The split beyond the threshold

At 2.2 V the original ballast is too small, since this voltage exceeds $V^*$. The equal-sharing temperature and the imbalance scale are

- $T=$ 377 K
- $D=$ 55 K

To see how many final states there are, expand $S(x)/x$ in powers of $x^2$. For $n\ge1$ the coefficient of $x^{2n}$ is

$$\frac{k}{q}\left(\frac{2T}{2n+1}-\frac{D}{n}\right)=\frac{k}{qn}\left(\frac{2n}{2n+1}T-D\right).$$

The factor $2n/(2n+1)$ is smallest at $n=1$, where it is $2/3$. Here $D<2T/3$, so all these coefficients are positive and $S(x)/x$ rises steadily for $0<x<1$. It starts negative, because $V>V^*$, and tends to $+\infty$ as $x\to1$, because $D<T$. It therefore has one zero $x^*$. Below $x^*$ the imbalance grows, and above it the imbalance decays, so any small positive imbalance ends at $x^*$.

Solving $S(x)=0$ numerically gives $x^*=$ 0.499. The final state is

| | Current (mA) | Temperature (K) |
|---|---:|---:|
| Favoured finger | 15.0 | 404 |
| Other finger | 5.01 | 350 |

The currents add up to 20 mA, as the source demands. A small negative initial imbalance leads to the same state with the fingers exchanged, because $S$ is odd in $x$.